# Matthiessen's Rule and Energy-Dependent Scattering in a Silicon Inversion Layer

**The argument under review.** Electrons in an inversion layer at a Si/SiO2 interface are scattered by phonons, interface charges and interface roughness. The mechanisms are independent, so their rates add. Mobility is inversely proportional to the scattering rate, so the inverse mobilities add too. The roughness mobility is therefore found by subtracting the phonon and charge contributions from the total inverse mobility.

The first inference is sound for uncorrelated scatterers. The second needs examination, because a mobility is an average over electrons of different energies. Does adding rates before the average give the same result as adding inverse mobilities after it?

**1. What is averaged**

I use atomic units in the algebra. Take one isotropic parabolic subband of mass \(m\), with two spins and two valleys, a weak field \(\mathcal E\) along \(x\), and elastic scattering. Let \(S(q)\) be the squared matrix element times the layer area, for wave-vector transfer \(q\). The golden rule gives the loss of a disturbance \(\delta f\):

\[
2\pi\int\frac{d^2k'}{4\pi^2}S(q)\,\delta(E-E')\,(\delta f_{\mathbf k}-\delta f_{\mathbf k'}).
\]

The field produces \(\delta f\propto\cos\varphi\), where \(\varphi\) is the angle of \(\mathbf k\). Scattering through \(+\theta\) and \(-\theta\) is equally likely, so \(\delta f_{\mathbf k'}\) averages to \(\cos\theta\,\delta f_{\mathbf k}\). Since \(\int k'dk'\,\delta(E-E')=m\), the loss is \(r\,\delta f\), with

\[
r(E)=\frac m\pi\int_0^\pi S(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2 .
\]

For uncorrelated mechanisms the \(S_i\) add, hence \(r=\sum_i r_i\) at each energy.

The force on an electron is \(-\mathcal E\). The steady state obeys \(-\mathcal E\,\partial f/\partial k_x=-r\,\delta f\), so \(\delta f=(\mathcal E/r)(k_x/m)f'(E)\). This is negative for \(k_x>0\): electrons drift against the field. The drift speed per unit field is

\[
\mu=\frac4N\int\frac{d^2k}{4\pi^2}\frac{k_x^2}{m^2}\frac{-f'}{r}
=\frac{D}{mN}\int_0^\infty\frac{E(-f')}{r}\,dE,\qquad D=\frac{2m}{\pi},
\]

because \(k_x^2\) averages to \(k^2/2=mE\) and \(d^2k\to2\pi m\,dE\). Integration by parts gives \(\int E(-f')dE=\int f\,dE=N/D\). With \(\langle\cdot\rangle\) the normalised average of weight \(E(-f')\),

\[
\mu=\frac1m\Big\langle\frac1r\Big\rangle,\qquad \mu_i=\frac1m\Big\langle\frac1{r_i}\Big\rangle .
\]

Here \(\mu_i\) is the mobility with mechanism \(i\) alone, at the same density, temperature, screening and wave function. The question is how \(1/\langle1/\sum r_i\rangle\) compares with \(\sum1/\langle1/r_i\rangle\).

**2. The sign of the error**

For any function \(g(E)\) with \(\langle g\rangle=1\), the Cauchy inequality gives

\[
1=\Big\langle\sqrt r\,g\,\frac1{\sqrt r}\Big\rangle^2\le\langle rg^2\rangle\Big\langle\frac1r\Big\rangle .
\]

Thus \(\langle rg^2\rangle\ge1/\langle1/r\rangle\), with equality for \(g=r^{-1}/\langle r^{-1}\rangle\). Choose this \(g\) for the total rate, and apply the inequality to each \(r_i\):

\[
\frac1{\langle1/r\rangle}=\sum_i\langle r_ig^2\rangle\ge\sum_i\frac1{\langle1/r_i\rangle}
\quad\Longrightarrow\quad \frac1\mu\ge\sum_i\frac1{\mu_i}.
\]

The rule thus gives too high a mobility, or the correct one. Physically, each mechanism alone lets the current gather at the energies which that mechanism scatters least. Acting together, they must share one distribution \(g\), which is a compromise.

The deficit follows by setting \(g_i=r_i^{-1}/\langle r_i^{-1}\rangle\). Then \(r_ig_i=1/\langle1/r_i\rangle\) is independent of energy, and

\[
\langle r_i(g-g_i)^2\rangle=\langle r_ig^2\rangle-\frac{2\langle g\rangle}{\langle1/r_i\rangle}+\frac{\langle g_i\rangle}{\langle1/r_i\rangle}
=\langle r_ig^2\rangle-\frac1{\langle1/r_i\rangle}.
\]

Summing over \(i\),

\[
\frac1\mu-\sum_i\frac1{\mu_i}=m\sum_i\langle r_i(g-g_i)^2\rangle .
\]

It vanishes only if every \(g_i\) equals \(g\), that is, if all rates share one energy dependence. Independence of the mechanisms does not secure this.

**3. How large can it be?**

For weak energy dependence write \(r_i=\bar r_i(1+\delta_i)\) with \(\langle\delta_i\rangle=0\). To second order \(\langle1/r_i\rangle=(1+\langle\delta_i^2\rangle)/\bar r_i\), so \(1/\langle1/r_i\rangle=\bar r_i(1-\langle\delta_i^2\rangle)\). For two mechanisms, with \(R=\bar r_1+\bar r_2\), the total rate has relative variation \((\bar r_1\delta_1+\bar r_2\delta_2)/R\). The deficit divided by \(m\) is

\[
\bar r_1\langle\delta_1^2\rangle+\bar r_2\langle\delta_2^2\rangle-\frac{\langle(\bar r_1\delta_1+\bar r_2\delta_2)^2\rangle}{R}
=\frac{\bar r_1\bar r_2}{R}\langle(\delta_1-\delta_2)^2\rangle .
\]

What matters is the difference in energy dependence. Relative to \(mR\), and for given \(\delta_i\), the deficit is largest when the two mean rates are equal.

A case with strong variation can be done by hand. For a nondegenerate gas and \(x=E/kT\), the weight is \(xe^{-x}\). Take \(\tau_1=1\) and \(\tau_2=x/2\), in a common unit of time. Both have mean 1, so the rule gives a mean time of 0.5. The true value is

\[
\int_0^\infty\frac{x^2e^{-x}}{x+2}dx=\int_0^\infty\Big(x-2+\frac4{x+2}\Big)e^{-x}dx=-1+4e^2E_1(2)=0.4453,
\]

where \(E_1(y)=\int_y^\infty e^{-t}dt/t\). The rule is 12% too high relative to the true value.

The error has no general upper bound. Let two energies have equal weight and let the times be \((1,\epsilon)\) and \((\epsilon,1)\). Each mean is \((1+\epsilon)/2\), so the rule gives \((1+\epsilon)/4\). The combined time is \(\epsilon/(1+\epsilon)\) at both energies. The ratio \((1+\epsilon)^2/(4\epsilon)\) is 25.5 for \(\epsilon=0.01\): each mechanism leaves open a channel that the other closes.

**4. The inversion layer at 77 K**

The example has \(N=2\times10^{12}\) electrons, \(N_d=2\times10^{12}\) depletion charges and \(N_{it}=3\times10^{10}\) interface charges per cm². The wave function is \(\zeta=(B^3/2)^{1/2}ze^{-Bz/2}\), with \(z\) the depth in silicon. Leaving out the image potential, its energy functional per electron is

\[
\frac{B^2}{8m_z}+\frac{12\pi}{\epsilon_{Si}B}\Big(N_d+\frac{11}{32}N\Big).
\]

The terms are the kinetic energy, the potential of the depletion charge, and half the electrons' mutual potential. Setting the derivative to zero gives \(B^3=48\pi m_z(N_d+11N/32)/\epsilon_{Si}\) and a mean depth \(3/B=1.65\) nm, about 6% more than a self-consistent wave function gives in the same model.

The three squared matrix elements are

\[
S_{ac}=\frac{\Xi^2kT}{\rho s^2}\frac{3B}{16},\qquad
S_{it}=N_{it}\left[\frac{2\pi}{\kappa(q+q_s)}\right]^2\Big(1+\frac qB\Big)^{-6},
\]
\[
S_{sr}=\pi(F\,h\,L)^2e^{-q^2L^2/4}\left(\frac q{q+q_s}\right)^2 .
\]

Here \(\rho\) is the mass density and \(s\) the speed of sound. The first is \(kT/\rho s^2\), the spectral density of the thermal strain, times the squared deformation potential \(\Xi^2\) and \(\int\zeta^4dz=3B/16\). The second is the potential of random interface charges averaged over \(\zeta^2\), with \(\kappa=(\epsilon_{Si}+\epsilon_{ox})/2\). The third is the energy shift \(F\) times the local interface displacement, whose correlation is \(h^2e^{-\rho_\parallel^2/L^2}\) at in-plane distance \(\rho_\parallel\); \(h=0.4\) nm, \(L=1.5\) nm, and \(F=4\pi(N_d+N/2)/\epsilon_{Si}\) is 0.46 MV/cm. Other roughness terms are left out.

Screening divides the last two potentials by \(1+q_s/q\), where \(q_s=2\pi\Pi\Phi/\kappa\). Here \(\Pi(q)\) is the static response of the noninteracting electrons at 77 K,

\[
\Pi=4\int\frac{d^2k}{4\pi^2}\frac{f(\mathbf k-\mathbf q/2)-f(\mathbf k+\mathbf q/2)}{k_xq/m},\qquad \mathbf q\parallel x,
\]

and \(\Phi(q)\) is the Coulomb interaction averaged over both electrons' depths, image charges included, divided by \(2\pi/(\kappa q)\).

The inputs are rough, and digits are kept below only so that the sums can be followed. The separate mobilities are 8844 (phonons), 32031 (charges) and 6411 cm²/Vs (roughness). In units of \(10^{-4}\) Vs/cm²,

\[
\sum_i\frac1{\mu_i}=1.131+0.312+1.560=3.003,
\]

so the rule predicts 3330 cm²/Vs. Summing the rates at each energy and then averaging \(1/r\) gives 2851 cm²/Vs, or 3.508 in the same units. The rule is 17% too high relative to the true model mobility. The separate values depend on the wave function: the self-consistent one of the same model gives about 7300, 33,600 and 6900 cm²/Vs, and an excess of 16%.

The slopes \(d\ln\tau/d\ln E\) at the mean energy of 0.021 eV are 0 for phonons, 0.40 for charges and \(-1.08\) for roughness. The last sign comes from screening. For \(q\ll q_s\), \(S_{sr}\propto q^2\propto E\), so \(\tau\propto1/E\). At the mean energy, however, the largest \(q\) exceeds \(q_s\), and a constant \(q_s\) would give a slope well short of \(-1\). The fall of \(q_s\) with \(q\) supplies much of the steepness. Roughness alone thus favours slow electrons, which phonons and charges prevent from carrying so large a share of the current.

Subtraction puts the whole deficit into the unknown term. For roughness it leaves \(3.508-1.131-0.312=2.065\), or about 4840 cm²/Vs, 24% below the 6411 that entered the model. Were the charge mobility the unknown, the remainder would be \(3.508-1.131-1.560=0.817\), or about 12,200 instead of 32,031 cm²/Vs. The smallest contribution suffers most.

With all other inputs fixed, and the acoustic rate kept proportional to \(T\) although this already overestimates it at 40 K and fails near 10 K, the excess is 0.9% at 10 K, 11% at 40 K, 17% at 77 K and 13% at 150 K. The low-temperature fall is expected: the weight narrows around the Fermi energy, all carriers then have nearly the same \(r_i\), and the variance in section 3 goes to zero. The growth of phonon scattering explains only part of the decline at 150 K: with the phonon rate held at its 77 K value, the excess still falls to 15%. At 77 K, ten times as many interface charges change the excess only to 15%.

**5. Where the inequality holds, and where it does not**

A relaxation time is not essential. Without a magnetic field, the linearised Boltzmann equation reads \(C\phi_*=X\), where \(X\) is the driving term. Detailed balance makes \(C\) symmetric, and it is positive once the conserved numbers are set apart, such as the total particle number or, for elastic scattering, the number at each energy. The mobility is proportional to \(\langle X,C^{-1}X\rangle\). Cauchy's inequality with \(C\) as metric gives

\[
\langle\phi,X\rangle^2=\langle\phi,C\phi_*\rangle^2\le\langle\phi,C\phi\rangle\langle X,C^{-1}X\rangle .
\]

Hence \(1/\mu\) is proportional to the minimum of \(\langle\phi,C\phi\rangle/\langle\phi,X\rangle^2\). If \(C=\sum C_i\), the minimum of the sum is at least the sum of the minima. Inelastic and intersubband scattering are covered, provided the operators add and the equilibrium state is common to all.

Hall mobilities are not covered. In a weak magnetic field with cyclotron frequency \(\omega_c\), the complex drift velocity at each energy is proportional to \(\tau/(1+i\omega_c\tau)\approx\tau-i\omega_c\tau^2\). The ratio of transverse to longitudinal current gives \(\mu_H=\langle\tau^2\rangle/(m\langle\tau\rangle)\). For two equally weighted energies with rates \((1,5)\) and \((1,10)\), the inverse Hall mobilities, in units of \(m\), are 1.154 and 1.089, with sum 2.243. The combined rates \((2,15)\) give 2.227, which is smaller.

Electron-electron scattering also changes the comparison. Let it relax the distribution towards a common drift at rate \(\lambda\), without loss of momentum. With \(\delta f=\mathcal E\,g\,(k_x/m)f'\), where \(g\) is now a time, the balance is

\[
rg+\lambda(g-G)=1,\qquad G=\langle g\rangle=m\mu .
\]

Then \(g=(1+\lambda G)/(r+\lambda)\). Averaging, with \(A=\langle1/(r+\lambda)\rangle\), gives \(G=A(1+\lambda G)\), so \(G=A/(1-\lambda A)\). For large \(\lambda\), \(A\approx1/\lambda-\langle r\rangle/\lambda^2\) and \(G\to1/\langle r\rangle\). Inverse mobilities become \(m\langle r_i\rangle\), which add: Matthiessen's rule is restored in this limit.

At finite \(\lambda\) the sign can reverse if each separate mobility already contains the electron-electron scattering, since the sum then counts it several times. Split the roughness into two halves of rate \(r/2\). Putting \(g=2g'\) in the balance for one half gives \(rg'+2\lambda(g'-G')=1\), so \(G(r/2,\lambda)=2G(r,2\lambda)\), and the two inverse times sum to \(1/G(r,2\lambda)\). The true value is \(1/G(r,\lambda)\). By the minimum principle, \(1/G\) is the minimum of \(\langle rg^2\rangle+\lambda\langle(g-1)^2\rangle\) at \(\langle g\rangle=1\), which cannot decrease with \(\lambda\). The true inverse mobility is therefore the smaller or equal one. With the rough estimate \(\lambda=(kT)^2/E_F=0.0035\) eV, where \(E_F=N/D\), it is 0.974 of the sum.

**6. Bearing on real devices**

The inputs are rough values for a cooled MOSFET with a lightly doped channel above a doped layer 30 nm deep. The interface charge is that of a good interface, and the 12 eV deformation potential is an effective value. A mobility of a few thousand cm²/Vs is a reasonable size for such a device at 77 K.

Among the neglected effects whose influence on the excess is estimated here, electron-electron scattering matters most. With the estimate above, the total mobility falls from 2851 to 2719 cm²/Vs. If all separate mobilities contain the same scattering, the rule's excess shrinks from 17% to 1%. This figure depends on the rough \(\lambda\): at a tenth of that value the excess would be 7%. If they are calculated without it, the rule's 3330 is 22% above 2719. An analysis must state which separate mobilities it uses.

Level broadening, 0.002 eV against \(kT=0.0066\) eV, is also appreciable, especially for slow electrons, to which the roughness-only average gives extra weight; its effect on the excess is not computed. Finite phonon energy changes the size of the acoustic rate and makes it depend on electron energy. Scaling the rate by constant factors of 0.93 to 1.08 moves the excess only between 17.1% and 16.6%; the energy dependence is estimated to lower it by a further one percentage point or so. Remote dopants lower the mobility by 0.3%, and the 62 meV intervalley phonon by less than 0.1%. Intervalley phonons of lower energy, which are more numerous at 77 K, may lower it by one or two per cent. Nonparabolicity is a 1% effect in the mean in-plane energy; through the in-plane motion it lowers the mobility by 2 to 3% and leaves the excess nearly unchanged. The oxide field, 1.9 MV/cm, is well below the rough 10 MV/cm breakdown field of good thermal oxide. Tunnelling is negligible for oxides thicker than about 17 nm, where the barrier is triangular and the exponent is about 130; thinner oxides need a separate estimate.

In a self-consistent potential without image or exchange-correlation terms, higher subbands hold roughly 0.1% as many carriers as the lowest at 77 K, but about 6% at 150 K and about 50% at 300 K. Adding the image potential alone raises these to about 0.2%, 9% and 57%. The excess given for 150 K leaves them out and is less certain for that reason. The triangular well used in the numerical output overstates the gaps and gives 0.03% at 77 K. The percentages above must not be carried over to room temperature.

**Assessment.** The additivity of rates does not justify the subtraction. Where only one subband is appreciably occupied, the extracted roughness mobility should be replaced by a fit in which the rates are summed at each energy before averaging, with electron-electron scattering included once. With several occupied subbands, their coupled transport equations must be solved instead. The remaining numerical values are in the numerical output.

## Calculated quantities

```
temperature 77 K, kT 0.00664 eV
masses in-plane 0.19, normal 0.916 (electron masses)
dielectric constants Si 11.7, SiO2 3.9
electrons 2.00e+12, depletion 2.00e+12 cm^-2
interface charges 3.00e+10 cm^-2
roughness height 0.40 nm, length 1.50 nm
deformation potential 12.0 eV
mass density 2330 kg/m3, sound 9000 m/s
effective field 0.464 MV/cm
mean depth of electrons 1.65 nm
chemical potential 0.01152 eV above subband edge
transport mean energy 0.02085 eV
acoustic: mobility 8844 cm2/Vs, dln(tau)/dlnE 0.000
charges: mobility 32031 cm2/Vs, dln(tau)/dlnE 0.395
roughness: mobility 6411 cm2/Vs, dln(tau)/dlnE -1.082
true mobility 2851 cm2/Vs
Matthiessen mobility 3330 cm2/Vs
Matthiessen excess 16.83 %
roughness mobility by subtraction 4843 cm2/Vs
subtraction error -24.5 %
excess at 10 K: 0.86 %
excess at 40 K: 10.69 %
excess at 77 K: 16.83 %
excess at 150 K: 12.70 %
excess with 10x charges 15.46 %
simple case: true 0.4453, rule 0.5000
simple case excess 12.28 %
two levels, eps 0.01: rule/true mobility 25.50
Hall inverse: true 2.2271, sum 2.2430
random matrices: smallest true/sum 1.0266
e-e energy scale 0.00349 eV (rough)
with e-e: mobility 2719 cm2/Vs
strong e-e limit: mobility 2645 cm2/Vs
shared e-e, true/sum of inverses 1.0103
split roughness, shared e-e, true/sum 0.9738
subband gaps 0.0783, 0.0721 eV
upper/lowest subband carriers 77 K: 2.73e-04
upper/lowest subband carriers 150 K: 3.20e-02
upper/lowest subband carriers 300 K: 4.03e-01
acoustic rate factor 0.928 to 1.081
excess then 17.06 to 16.57 %
62 meV intervalley phonon: mobility drop 0.056 %
dopants 30 nm deep: mobility drop 0.33 %
nonparabolicity (0.5/eV) times energy 0.0104
level broadening hbar/tau 0.00214 eV
oxide field 1.86 MV/cm
tunnelling exponent (3.1 eV, mass 0.42) 130
```
